# Spin-purified energy of an open-shell singlet in two orthogonal defect orbitals: test program

```python
"""
Result under test: for a spin-free Hamiltonian and orthonormal open orbitals a, b
outside a common filled core,
    E_singlet = 2 E_mixed - E_triplet,   E_singlet - E_triplet = 2 K_ab.
E_mixed   : energy of the determinant |core a(up) b(down)|
E_triplet : energy of the triplet built from the same orbitals
K_ab      : exchange integral (ab|ba), equal to (ab|ab) for real orbitals;
            J_ab = (aa|bb) is the Coulomb integral
All states are vectors in the full Fock space of three spatial orbitals.
The worked example has three carbon dangling orbitals with four electrons:
t = hopping, U = on-site repulsion, V = intersite repulsion, all in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from pyscf import gto

NORB = 3
NMODE = 2 * NORB
UP, DOWN = 0, 1


def annihilators():
    """Jordan-Wigner matrices; mode index = 2 * orbital + spin."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    result = []
    for mode in range(NMODE):
        matrix = np.eye(1)
        for k in range(NMODE):
            factor = sign if k < mode else lower if k == mode else np.eye(2)
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


ANN = annihilators()
CRE = [m.T for m in ANN]
DIM = 2 ** NMODE
EXC = [[sum(CRE[2 * p + s] @ ANN[2 * q + s] for s in (UP, DOWN))
        for q in range(NORB)] for p in range(NORB)]
NUMBER = sum(EXC[p][p] for p in range(NORB))
SZ = 0.5 * sum(CRE[2 * p] @ ANN[2 * p] - CRE[2 * p + 1] @ ANN[2 * p + 1]
               for p in range(NORB))
SPLUS = sum(CRE[2 * p] @ ANN[2 * p + 1] for p in range(NORB))
S2 = SPLUS.T @ SPLUS + SZ @ SZ + SZ


def hamiltonian(h, eri):
    total = np.zeros((DIM, DIM))
    for p in range(NORB):
        for q in range(NORB):
            total += h[p, q] * EXC[p][q]
            field = sum(eri[p, q, r, s] * EXC[r][s]
                        for r in range(NORB) for s in range(NORB))
            total += 0.5 * EXC[p][q] @ field
            for s in range(NORB):
                total -= 0.5 * eri[p, q, q, s] * EXC[p][s]
    return total


def determinant(occupied):
    """occupied: list of (orbital coefficient vector, spin)."""
    state = np.zeros(DIM, dtype=complex)
    state[0] = 1.0
    for orbital, spin in reversed(occupied):
        state = sum(orbital[p] * CRE[2 * p + spin] for p in range(NORB)) @ state
    return state


def mean(operator, state):
    return (np.vdot(state, operator @ state) / np.vdot(state, state)).real


def mixed_det(core, a, b):
    return determinant([(core, UP), (core, DOWN), (a, UP), (b, DOWN)])


def triplet_det(core, a, b):
    return determinant([(core, UP), (core, DOWN), (a, UP), (b, UP)])


def singlet_part(state):
    """Valid for states that hold only total spin 0 and 1."""
    return state - 0.5 * S2 @ state


def lowest_levels(H, sz, penalty=0.0):
    keep = np.where((np.abs(np.diag(NUMBER) - 4) < 1e-9)
                    & (np.abs(np.diag(SZ) - sz) < 1e-9))[0]
    return np.linalg.eigvalsh((H + penalty * S2)[np.ix_(keep, keep)])


# ---------- General tests: random integrals, filled core, no symmetry ----------
rng = np.random.default_rng(7)
c, a, b = np.eye(3)
for trial in range(5):
    h = rng.normal(size=(3, 3))
    h = h + h.T
    eri = np.zeros((3, 3, 3, 3))
    for k in range(6):
        B = rng.normal(size=(3, 3))
        B = B + B.T
        eri += 0.2 * np.einsum('pq,rs->pqrs', B, B)
    H = hamiltonian(h, eri)
    assert np.allclose(H @ S2, S2 @ H, atol=1e-9)
    M, swapped = mixed_det(c, a, b), mixed_det(c, b, a)
    S, T = (M + swapped) / np.sqrt(2), (M - swapped) / np.sqrt(2)
    assert np.allclose(S2 @ S, 0) and np.allclose(S2 @ T, 2 * T)
    assert abs(mean(S2, M) - 1) < 1e-12
    EM, ES, ET = mean(H, M), mean(H, S), mean(H, triplet_det(c, a, b))
    assert abs(mean(H, T) - ET) < 1e-9
    assert abs(np.vdot(S, H @ T)) < 1e-9
    assert abs(ES - (2 * EM - ET)) < 1e-9
    # explicit energies from one- and two-electron integrals
    F = h + 2 * eri[:, :, 0, 0] - eri[:, 0, 0, :]
    e_core = 2 * h[0, 0] + eri[0, 0, 0, 0]
    J, K = eri[1, 1, 2, 2], eri[1, 2, 1, 2]
    base = e_core + F[1, 1] + F[2, 2]
    assert np.allclose([EM, ET, ES], [base + J, base + J - K, base + J + K])
    # coupling of the open-shell singlet to the closed-shell configuration
    coupling = np.vdot(S, H @ mixed_det(c, a, a)).real
    assert abs(coupling - np.sqrt(2) * (F[1, 2] + eri[1, 1, 1, 2])) < 1e-9
    assert ES >= lowest_levels(H, 0, 1000.0)[0] - 1e-8
    # open orbitals with overlap s
    s = 0.4
    tilted = mixed_det(c, a, s * a + np.sqrt(1 - s * s) * b)
    spin2, e_tilt = mean(S2, tilted), mean(H, tilted)
    e_proj = mean(H, singlet_part(tilted))
    assert abs(spin2 - (1 - s * s)) < 1e-12
    assert abs(e_proj - (2 * e_tilt - spin2 * ET) / (2 - spin2)) < 1e-8
    assert abs((2 * e_tilt - ET - e_proj) - s * s * (e_proj - ET)) < 1e-8

# ---------- Positive exchange: Coulomb integral against Fourier quadrature ----------
mol = gto.M(atom='H 0 0 0', basis={'H': [[1, [1.0, 1.0]]]}, spin=1, verbose=0)
k_direct = mol.intor('int2e').reshape(3, 3, 3, 3)[0, 1, 0, 1]
# overlap density of normalized p_x, p_y with exponent 1: -(kx ky/4) exp(-k^2/8)
radial = quad(lambda k: k ** 4 * np.exp(-k * k / 4) / 16, 0, np.inf)[0]
k_fourier = radial * (4 * np.pi / 15) / (2 * np.pi ** 2)
assert k_direct > 0 and abs(k_direct - k_fourier) < 1e-8

# ---------- Worked defect model ----------
t, U, V = 0.4, 2.0, 1.0
x = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
y = np.array([1.0, 1.0, -2.0]) / np.sqrt(6)
a1 = np.ones(3) / np.sqrt(3)


def defect(v=V, exchange=0.0, splitting=0.0):
    h = -t * (np.ones((3, 3)) - np.eye(3))
    h = h + 0.5 * splitting * (np.outer(x, x) - np.outer(y, y))
    eri = np.zeros((3, 3, 3, 3))
    for i in range(3):
        for j in range(3):
            eri[i, i, j, j] = U if i == j else v
            if i != j:
                eri[i, j, i, j] = eri[i, j, j, i] = exchange
    return hamiltonian(h, eri), eri


def purified_gap(H):
    return 2 * (mean(H, mixed_det(a1, x, y)) - mean(H, triplet_det(a1, x, y)))


H, eri = defect()
M = mixed_det(a1, x, y)
EM, ET = mean(H, M), mean(H, triplet_det(a1, x, y))
ES = 2 * EM - ET
gap = ES - ET
K = np.einsum('p,q,r,s,pqrs', x, y, x, y, eri)
J = np.einsum('p,q,r,s,pqrs', x, x, y, y, eri)
assert abs(ES - mean(H, singlet_part(M))) < 1e-10
assert abs(gap - 2 * K) < 1e-10 and abs(K - (U - V) / 6) < 1e-10

# complex degenerate orbitals select the other singlet
plus, minus = (x + 1j * y) / np.sqrt(2), (x - 1j * y) / np.sqrt(2)
gap_complex = 2 * (mean(H, mixed_det(a1, plus, minus)) - ET)
state_A1 = mixed_det(a1, x, x) + mixed_det(a1, y, y)
assert abs(gap_complex - (mean(H, state_A1) - ET)) < 1e-10
assert abs(gap_complex - 4 * K) < 1e-10

# full diagonalization and the reduced two-configuration problem
singlets = lowest_levels(H, 0, 1000.0)
triplets = lowest_levels(H, 1)
E_triplet_full = triplets[0] 
full_gap = singlets[0] - E_triplet_full
assert abs(E_triplet_full - ET) < 1e-9
assert abs(singlets[1] - singlets[0]) < 1e-8
W = np.sqrt(2) * (U - V) / 3
upper = 3 * t + 2 * (U - V) / 3
two_level = np.linalg.eigvalsh([[gap, W], [W, upper]])[0]
assert abs(full_gap - two_level) < 1e-8 and full_gap < gap


# relaxation of the mixed determinant with the x -> -x mirror kept
def rotated(theta):
    open_y = np.cos(theta) * y + np.sin(theta) * a1
    core = np.cos(theta) * a1 - np.sin(theta) * y
    return core, x, open_y


fit = minimize_scalar(lambda th: mean(H, mixed_det(*rotated(th))),
                      bounds=(-np.pi / 2, np.pi / 2), method='bounded',
                      options={'xatol': 1e-10})
relaxed = rotated(fit.x)
M_rel = mixed_det(*relaxed)
EM_rel, ET_rel = mean(H, M_rel), mean(H, triplet_det(*relaxed))
ES_rel = mean(H, singlet_part(M_rel))
estimate = 2 * EM_rel - ET
excess = ET_rel - ET
assert EM_rel < EM and excess > 0
assert abs(mean(S2, M_rel) - 1) < 1e-10
assert abs(estimate - ES_rel - excess) < 1e-9
assert ES_rel >= singlets[0] - 1e-8

# ---------- Sizes of omitted effects ----------
delta, X = 0.10, 0.03
H_split, _ = defect(splitting=delta)
split_full = lowest_levels(H_split, 0, 1000.0)[0] - lowest_levels(H_split, 1)[0]
assert abs(purified_gap(H_split) - gap) < 1e-10
gap_X = purified_gap(defect(exchange=X)[0])
assert abs(gap_X - gap - 4 * X / 3) < 1e-10
distance_nm, eps_bulk = 0.31, 10.0
bare = const.e / (4 * np.pi * const.epsilon_0 * distance_nm * 1e-9)
V_bulk = bare / eps_bulk
gap_bulk = purified_gap(defect(v=V_bulk)[0])
temperature = 300.0
kT = const.k * temperature / const.e
population = (2 / 3) * np.exp(-full_gap / kT)
spin_orbit = 0.004
so_shift = spin_orbit ** 2 / full_gap


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUT (round model values, 4H-SiC divacancy regime)")
show("hopping t", t, "eV", 2)
show("on-site repulsion U", U, "eV", 2)
show("intersite repulsion V", V, "eV", 2)
print("PURIFICATION WITH COMMON ORBITALS")
show("Coulomb integral J_xy", J, "eV")
show("exchange integral K_xy", K, "eV")
show("<S^2> of mixed determinant (hbar^2)", mean(S2, M))
show("mixed energy E_M", EM, "eV")
show("triplet energy E_T", ET, "eV")
show("purified singlet energy E_S", ES, "eV")
show("purified gap E_S - E_T", gap, "eV")
show("same gap", gap * const.e / 1e-20, "1e-20 J")
show("unpurified gap E_M - E_T", EM - ET, "eV")
show("gap from complex orbitals (1A1)", gap_complex, "eV")
print("FULL DIAGONALIZATION OF THE MODEL")
show("coupling of the two 1E configurations", W, "eV")
show("upper 1E configuration above triplet", upper, "eV")
show("lowest singlet-triplet gap", full_gap, "eV")
show("purified gap minus full gap", gap - full_gap, "eV")
show("lowest triplet excitation", triplets[1] - triplets[0], "eV")
print("MIRROR-KEEPING RELAXATION OF MIXED DETERMINANT")
show("orbital rotation angle (magnitude)", abs(np.degrees(fit.x)), "deg", 2)
show("relaxed mixed energy", EM_rel, "eV")
show("triplet energy in relaxed orbitals", ET_rel, "eV")
show("singlet energy in relaxed orbitals above E_T", ES_rel - ET, "eV")
show("gap from separately optimized energies", estimate - ET, "eV")
show("excess from unequal orbitals", excess, "eV")
print("OMITTED EFFECTS (rough inputs)")
show("e-level splitting assumed", delta, "eV", 2)
show("lowest full gap with this splitting (mirror-even singlet)", split_full, "eV")
show("intersite exchange assumed", X, "eV", 2)
show("purified gap with intersite exchange", gap_X, "eV")
show("site distance assumed", distance_nm, "nm", 2)
show("point-charge Coulomb energy at this distance", bare, "eV", 2)
show("screening factor implied by V for point charges", bare / V, "", 2)
show("static bulk dielectric constant assumed", eps_bulk, "", 0)
show("V with bulk screening", V_bulk, "eV", 3)
show("purified gap with bulk-screened V", gap_bulk, "eV", 3)
show("atomic spin-orbit constant of carbon assumed", spin_orbit * 1000, "meV", 1)
show("square of atomic constant over full gap (not the defect shift)", so_shift * 1000, "meV", 3)
show("temperature", temperature, "K", 0)
show("thermal energy kT", kT, "eV")
print(f"thermal singlet/triplet population ratio: {population:.2e}")
print("TEST OF EXCHANGE SIGN (p Gaussians, exponent 1 bohr^-2)")
show("K from Coulomb integrals", k_direct, "hartree", 6)
show("K from Fourier integral", k_fourier, "hartree", 6)
print("success")
```

Running it gives:

```
INPUT (round model values, 4H-SiC divacancy regime)
hopping t: 0.40 eV
on-site repulsion U: 2.00 eV
intersite repulsion V: 1.00 eV
PURIFICATION WITH COMMON ORBITALS
Coulomb integral J_xy: 1.1667 eV
exchange integral K_xy: 0.1667 eV
<S^2> of mixed determinant (hbar^2): 1.0000
mixed energy E_M: 6.3667 eV
triplet energy E_T: 6.2000 eV
purified singlet energy E_S: 6.5333 eV
purified gap E_S - E_T: 0.3333 eV
same gap: 5.3406 1e-20 J
unpurified gap E_M - E_T: 0.1667 eV
gap from complex orbitals (1A1): 0.6667 eV
FULL DIAGONALIZATION OF THE MODEL
coupling of the two 1E configurations: 0.4714 eV
upper 1E configuration above triplet: 1.8667 eV
lowest singlet-triplet gap: 0.2000 eV
purified gap minus full gap: 0.1333 eV
lowest triplet excitation: 1.2000 eV
MIRROR-KEEPING RELAXATION OF MIXED DETERMINANT
orbital rotation angle (magnitude): 9.52 deg
relaxed mixed energy: 6.3272 eV
triplet energy in relaxed orbitals: 6.2328 eV
singlet energy in relaxed orbitals above E_T: 0.2215 eV
gap from separately optimized energies: 0.2543 eV
excess from unequal orbitals: 0.0328 eV
OMITTED EFFECTS (rough inputs)
e-level splitting assumed: 0.10 eV
lowest full gap with this splitting (mirror-even singlet): 0.1803 eV
intersite exchange assumed: 0.03 eV
purified gap with intersite exchange: 0.3733 eV
site distance assumed: 0.31 nm
point-charge Coulomb energy at this distance: 4.65 eV
screening factor implied by V for point charges: 4.65
static bulk dielectric constant assumed: 10
V with bulk screening: 0.465 eV
purified gap with bulk-screened V: 0.512 eV
atomic spin-orbit constant of carbon assumed: 4.0 meV
square of atomic constant over full gap (not the defect shift): 0.080 meV
temperature: 300 K
thermal energy kT: 0.0259 eV
thermal singlet/triplet population ratio: 2.91e-04
TEST OF EXCHANGE SIGN (p Gaussians, exponent 1 bohr^-2)
K from Coulomb integrals: 0.056419 hartree
K from Fourier integral: 0.056419 hartree
success
```
